# Accidental adjacent pairs in a multiple-cell upset test

A readout of a memory array lists the cells whose content differs from what was written. Two adjacent cells on this list may have been flipped together by one particle, or separately by two particles that arrived between the same two readouts. The list carries no arrival times and does not distinguish the two cases. An adjacent pair of the second kind is called *false*. We count the false pairs in a model that contains single-cell upsets and nothing else, so that each adjacent pair in it is false.

## Premises and conventions

1. The array has $N$ cells. It is written at the start of an interval and read at its end. The number of distinct cells found flipped is $n$.
2. Each cell is found flipped with the same probability $q$, where $0<q<1$, independently of the other cells.
3. Adjacency is a symmetric relation between distinct cells, fixed by their physical positions. An unordered pair of adjacent cells is called a *link*, and the array has $M$ links. The array is *regular* if each cell has the same number $k\ge1$ of neighbours. Counting the two ends of each link then gives $M=Nk/2$.
4. A link is *occupied* if both of its cells are flipped. The number of false pairs, $X$, is the number of occupied links. Links that share a cell are counted separately, so three mutually adjacent flipped cells contribute three pairs.

By the second premise, a specified pattern of $n$ flipped cells has probability $q^n(1-q)^{N-n}$, which is the same for all patterns with that $n$. Once the readout has supplied $n$, each of the $\binom Nn$ patterns therefore has probability $1/\binom Nn$, and $q$ drops out of the problem. Angle brackets denote the average over these patterns at fixed $n$. We write $\mu=\langle X\rangle$ for the mean and $\sigma^2=\langle X^2\rangle-\mu^2$ for the variance.

The statement to be established for a regular array is

$$
\mu=\frac{n(n-1)\,k}{2(N-1)} . \tag{1}
$$

## The smallest model: four cells

The positions of the upsets affect $X$ if the array contains both adjacent and non-adjacent pairs. For a regular array this requires $1\le k\le N-2$, and hence $N\ge3$. With three cells the requirement leaves $k=1$, for which $M=3/2$ is not a whole number. The smallest regular array with both kinds of pair thus has four cells.

Arrange the cells in a $2\times2$ block, with cells 1 and 2 in the upper row and cells 3 and 4 below them. The six pairs fall into three classes: the row pairs (1, 2) and (3, 4), the column pairs (1, 3) and (2, 4), and the diagonal pairs (1, 4) and (2, 3). Each class gives each cell one partner. Counting the row pairs as adjacent gives $k=1$, adding the column pairs gives $k=2$, and adding the diagonals gives $k=3$, the limiting case in which all pairs are adjacent. Under each of the three rules the block is regular and has $M=2k$ links.

The 16 patterns can be sorted by $n$. With no flipped cell or with one, no link is occupied. With two flipped cells, the pattern is one of the six pairs, and $2k$ of these are links. With three flipped cells, the single unflipped cell removes its own $k$ links from the total of $2k$, leaving $X=k$ wherever it lies. With four flipped cells all $2k$ links are occupied.

| $n$ | Patterns | Values of $X$ | $\mu$ | $\mu$ for $k=1$ | $\mu$ for $k=2$ | $\mu$ for $k=3$ |
|---|---|---|---|---|---|---|
| 0 | 1 | 0 | 0 | 0 | 0 | 0 |
| 1 | 4 | 0 | 0 | 0 | 0 | 0 |
| 2 | 6 | 1 in $2k$ patterns, 0 in $6-2k$ | $k/3$ | 1/3 | 2/3 | 1 |
| 3 | 4 | $k$ | $k$ | 1 | 2 | 3 |
| 4 | 1 | $2k$ | $2k$ | 2 | 4 | 6 |

The means for $n=2,3,4$ stand in the ratio $1:3:6$, which is the ratio of the numbers $\binom n2$ of pairs among the flipped cells. The whole table is reproduced by

$$
\mu=\binom n2\,\frac k3=\frac{n(n-1)\,k}{6}. \tag{2}
$$

This is Eq. (1) at $N=4$, for each $n$ and each of the three adjacency rules.

### Closed form of the distribution

Give each pattern the weight $x^ny^X$ and add the weights of all patterns. The resulting polynomial holds the full distribution, because the coefficient of $x^ny^j$ is the number of patterns with $n$ flipped cells and $j$ false pairs. From the table,

$$
Z(x,y)=1+4x+\left(6-2k+2ky\right)x^2+4y^kx^3+y^{2k}x^4 . \tag{3}
$$

At $y=1$ it reduces to $(1+x)^4$, whose coefficients count the patterns. Differentiating with respect to $y$ multiplies each weight by its $X$, so that

$$
\left.\frac{\partial Z}{\partial y}\right|_{y=1}=2kx^2+4kx^3+2kx^4=2k\,x^2(1+x)^2 . \tag{4}
$$

The three factors on the right have separate meanings. The factor $2k$ counts the links, $x^2$ flips the two cells of a chosen link, and $(1+x)^2$ leaves the other two cells free. For $n\ge2$ the coefficient of $x^n$ is $2k\binom{2}{n-2}$, and division by the number of patterns $\binom4n$ returns Eq. (2).

### Why the denominator is 3 and not 4

Let two strikes each choose one of the four cells, uniformly and independently, and let a strike invert the cell it hits. There are 16 equally probable ordered outcomes. In $4k$ of them the strikes land on adjacent cells, since each of the $2k$ links can be hit in two orders. The probability that two strikes are adjacent is therefore $4k/16=k/4$.

In four of the 16 outcomes both strikes hit the same cell and restore it, and the readout shows no upset. A readout with $n=2$ selects the remaining 12 outcomes, among which the adjacent ones have probability $4k/12=k/3$. For $k=2$ the two probabilities are 1/2 and 2/3. The denominator $N-1$ thus belongs to a count of distinct flipped cells: the second cell is one of the $N-1$ that differ from the first. If $n$ counted independent strikes and $X$ counted pairs of strikes on adjacent cells, each pair would contribute $k/N$, and the mean would be $n(n-1)k/(2N)$.

The block also shows that the equal probabilities in the second premise are needed. If the lower row could not flip, each readout with $n=2$ would show the pair (1, 2). The mean would then be 1 under each rule, in place of $k/3$.

## Sixteen cells with eight neighbours

Under the *eight-neighbour rule*, two cells of a square grid are adjacent if they share a side or a corner. An $L\times L$ array with $L\ge3$ becomes regular with $k=8$ when it is closed periodically, so that the last row adjoins the first and the last column adjoins the first. For $L=3$ each cell is adjacent to all the others. The smallest such array that has non-adjacent pairs is therefore $L=4$, with $N=16$ and $M$ = 64 links. Of these, 32 lie along rows or columns and 32 are diagonal.

Take $n=3$, the smallest number of upsets for which two occupied links can share a cell. There are $\binom{16}{3}$ = 560 patterns. Let $t_j$ be the number with $X=j$.

**Three links.** Three mutually adjacent cells lie within two neighbouring rows and two neighbouring columns, so they fill three places of a $2\times2$ block. There are 16 blocks and four ways to omit a cell from each, giving $t_3$ = 64.

**Two links.** A cell and two of its neighbours can be chosen in $16\binom82$ = 448 ways. A pattern with two links arises once in this count, from its middle cell, and a pattern with three links arises three times. Hence $t_2=16\binom82-3t_3$ = 256.

**One link.** The third cell must be adjacent to neither end of the occupied link. Each end and its neighbours cover a $3\times3$ square. For a link along a row or column, the two squares together cover 12 cells and leave four. For a diagonal link they overlap in four cells, cover 14 and leave two. Summing over the links of both kinds gives $t_1$ = 192.

**No link.** The remaining patterns number $t_0$ = 48.

The mean obtained from this count is

$$
\mu=\frac{t_1+2t_2+3t_3}{t_0+t_1+t_2+t_3}=\frac85 ,
$$

and Eq. (1) gives $3\cdot2\cdot8/(2\cdot15)=8/5$ as well. Weighting the same counts with $j^2$ gives $\langle X^2\rangle$ = 3.2 and $\sigma^2$ = 0.64. The probability of at least one false pair is $1-t_0/\binom{16}{3}$ = 0.914. It is smaller than the mean, because a pattern with two or three occupied links counts once in the probability and two or three times in the mean.

## The general statement

The factorisation in Eq. (4) extends to any array. Assign to each link $e$ a variable $I_e$ that equals 1 if the link is occupied and 0 otherwise, so that $X=\sum_e I_e$. For $n\ge j$, a specified set of $j$ cells is flipped in $\binom{N-j}{n-j}$ patterns, since the other $n-j$ upsets are free to lie on the other $N-j$ cells. The probability that all $j$ cells are flipped is

$$
p_j=\frac{\binom{N-j}{n-j}}{\binom Nn}=\frac{n(n-1)\cdots(n-j+1)}{N(N-1)\cdots(N-j+1)} . \tag{5}
$$

The last form also covers $n<j$, where it vanishes. Each link has $\langle I_e\rangle=p_2$. The mean of a sum is the sum of the means whether or not the terms are independent, and so

$$
\mu=Mp_2=M\,\frac{n(n-1)}{N(N-1)} . \tag{6}
$$

Substituting $M=Nk/2$ proves Eq. (1). The proof uses the four premises and regularity, and it holds for each $n$ from 0 to $N$ with no assumption that the upsets are sparse. At $n=N$ it gives $\mu=Nk/2$, the total number of links. The structure is that of Eq. (2): there are $\binom n2$ pairs of flipped cells, and each is adjacent with probability $k/(N-1)$.

### Edges

Equation (6) was obtained without regularity. For an array with edges, Eq. (1) therefore holds with $k$ replaced by the mean number of neighbours, $\bar k=2M/N$. An open $L\times L$ array under the eight-neighbour rule has $L(L-1)$ links along rows, as many along columns, and $2(L-1)^2$ diagonal links. Thus $M=2(L-1)(2L-1)$ and

$$
\bar k=8\left(1-\frac1L\right)\left(1-\frac1{2L}\right). \tag{7}
$$

At $L=2$ this gives $\bar k=3$, the four-cell block with all pairs adjacent. At $L=4$ it gives $\bar k$ = 5.25, and the mean for three upsets falls from 1.60 in the periodic array to 1.05 in the open one. For $L\ge3$, opening the edges lowers the mean by the fraction $3/(2L)-1/(2L^2)$, independently of $n$.

## Fluctuations of the count

Take a regular array with $N\ge4$ and $n\ge2$. The product $X(X-1)$ counts the ordered pairs of distinct occupied links. Two distinct links either share one cell, and involve three cells in all, or are disjoint and involve four. An ordered pair of the first kind is specified by the shared cell and two of its neighbours in order, which gives $Nk(k-1)=2M(k-1)$ pairs. The other $M(M-1)-2M(k-1)=M(M-2k+1)$ ordered pairs are disjoint. Therefore

$$
\langle X(X-1)\rangle=2M(k-1)\,p_3+M(M-2k+1)\,p_4 . \tag{8}
$$

With $\sigma^2=\langle X(X-1)\rangle+\mu-\mu^2$ and $\mu=Mp_2$, this becomes

$$
\frac{\sigma^2}{\mu}=1+2(k-1)\frac{n-2}{N-2}+(M-2k+1)\frac{(n-2)(n-3)}{(N-2)(N-3)}-\frac{n(n-1)k}{2(N-1)} .
$$

The right side is a polynomial in $n$ of degree at most two. It vanishes at $n=N$, where $X=M$, and at $n=N-1$, where $X=M-k$ for each position of the unflipped cell. It is consequently a multiple of $(N-n)(N-n-1)$, and the multiplier is its coefficient of $n^2$:

$$
\frac{Nk/2-2k+1}{(N-2)(N-3)}-\frac{k}{2(N-1)}=\frac{N-1-k}{(N-1)(N-2)(N-3)} .
$$

The variance is then

$$
\sigma^2=\mu\,\frac{(N-n)(N-n-1)(N-1-k)}{(N-1)(N-2)(N-3)} . \tag{9}
$$

For the four-cell block with $n=2$, Eq. (9) gives $(k/3)(1-k/3)$, the variance of a variable that equals 1 with probability $k/3$ and 0 otherwise. For $n=3$ and $n=4$ it gives zero, in agreement with the fixed values of $X$ in the table. For the periodic sixteen-cell array with three upsets it gives 0.64, the value found by counting.

### Probability of a false pair

The first two moments bound the probability that a readout contains a false pair. Define

$$
S=\tfrac12\langle X(X-1)\rangle=\tfrac12\left(\sigma^2+\mu^2-\mu\right).
$$

The quantity $X-X(X-1)/2$ equals 0 at $X=0$, equals 1 at $X=1$ and $X=2$, and is not positive for $X\ge3$. It thus never exceeds the variable that equals 1 for $X\ge1$ and 0 for $X=0$, and that variable in turn never exceeds $X$. Also, $X(X-1)/2$ is zero for $X<2$ and at least 1 for $X\ge2$. Averaging these inequalities gives

$$
\mu-S\le P(X\ge1)\le\mu,\qquad P(X\ge2)\le S . \tag{10}
$$

In the four-cell block with two upsets, $S=0$ and the two bounds on $P(X\ge1)$ coincide. In the sixteen-cell example $S$ = 0.800, and the counted probability 0.914 lies between $\mu-S$ = 0.800 and $\mu$ = 1.60.

### Pairs and clusters

Define a *false multiple-cell event* as a cluster of two or more flipped cells, connected through occupied links and not contained in a larger such cluster. Let $C$ be the number of these clusters. Each contains at least one occupied link, so $C\le X$.

A cluster with $\ell$ occupied links can be assembled one link at a time, each new link sharing a cell with an earlier one. It therefore contains at least $\ell-1$ unordered pairs of occupied links that share a cell. Summing over clusters shows that $X-C$ is at most the total number of such pairs. The mean of that number is half the first term of Eq. (8), namely $M(k-1)p_3$. Since $p_3/p_2=(n-2)/(N-2)$,

$$
\mu\left[1-\frac{(k-1)(n-2)}{N-2}\right]\le\langle C\rangle\le\mu . \tag{11}
$$

Equation (1) thus also gives the mean number of false multiple-cell events, with an error of at most the fraction $(k-1)(n-2)/(N-2)$ of $\mu$. In the sixteen-cell example this fraction is 1/2. Three upsets form at most one cluster, so there $\langle C\rangle=P(X\ge1)$ = 0.914, within the bounds of Eq. (11).

## A 1 Mbit SRAM

Take 1 Mbit to mean $N=2^{20}$ = 1048576 cells, and let a readout show $n$ = 100 upsets, with $k$ = 8. As a model layout we assume a single square array with $L$ = 1024 cells on a side, at first closed periodically.

The flipped cells form $\binom n2$ = 4950 pairs, each adjacent with probability $k/(N-1)$ = 7.63 × 10⁻⁶. Equation (1) gives a mean of 0.03777 false pairs per readout. The three arrays compare as follows, with the two small ones solved by counting as well as by the general formulas.

| Quantity | $2\times2$ block | $4\times4$ periodic | 1 Mbit periodic |
|---|---|---|---|
| $k$ | 2 | 8 | 8 |
| $n$ | 2 | 3 | 100 |
| $\mu$ by counting | 0.667 | 1.60 | – |
| $\mu$ from Eq. (1) | 0.667 | 1.60 | 0.0378 |
| $\sigma^2$ by counting | 0.222 | 0.640 | – |
| $\sigma^2$ from Eq. (9) | 0.222 | 0.640 | 0.0378 |
| $P(X\ge1)$ | 0.667 | 0.914 | between 0.0371 and 0.0378 |

For the large array Eq. (9) gives $\sigma^2/\mu$ = 0.99981, and Eq. (10) limits the probability of two or more false pairs to at most $S$ = 7.09 × 10⁻⁴. Suppose that one adjacent pair in the readout is taken as evidence of a true multiple-cell upset. Data that obey the single-cell premises will then be misjudged with a probability between 3.71 % and 3.78 %. If two pairs are required, that probability is at most 0.0709 %.

By Eq. (11), the mean number of false multiple-cell events lies below $\mu$ by at most 0.0654 %. Opening the edges of the assumed layout gives $\bar k$ = 7.9883 and a mean of 0.03771, a reduction of 0.146 %. Replacing $N-1$ by $N$ lowers the mean by the fraction $1/N$ = 9.54 × 10⁻⁷. This is smaller than the edge correction here, whereas the same replacement lowers the mean of the four-cell block by one quarter.

### Choosing the number of upsets per readout

Solving Eq. (1) for $\mu=1$ gives

$$
n=\frac12\left[1+\sqrt{1+\frac{8(N-1)}{k}}\right].
$$

In the periodic 1 Mbit array the mean first exceeds one false pair at $n$ = 513, when 0.0489 % of the cells are flipped.

The mean number of false pairs per upset is $\mu/n=(n-1)k/[2(N-1)]$, which equals 3.78 × 10⁻⁴ at $n$ = 100. To keep it at or below a tolerance $f$, a readout must satisfy

$$
n\le1+\frac{2f(N-1)}{k}. \tag{12}
$$

For $f$ = 0.0001, this allows up to 27 upsets per readout.

Finally, let a total of $n_{\rm tot}$ upsets be collected in $m$ readouts with counts $n_1,\dots,n_m$. The array is rewritten after each readout, and pairs are counted within each readout separately. The means add, and the Cauchy–Schwarz inequality $\sum_i n_i^2\ge n_{\rm tot}^2/m$ gives

$$
\mu_{\rm tot}=\frac{k}{2(N-1)}\sum_{i=1}^m n_i(n_i-1)\ \ge\ \frac{k\,n_{\rm tot}}{2(N-1)}\left(\frac{n_{\rm tot}}{m}-1\right), \tag{13}
$$

with equality when the counts are equal. Collecting the same 100 upsets in 4 readouts of 25 each lowers the expected number of false pairs from 0.0378 to 0.00916, which is 0.242 times the value for a single readout.